# Bimolecular recombination and open-circuit voltage of a donor:acceptor blend

## Problem

An illuminated blend layer of a donor and an acceptor lies between an electron contact and a hole contact. Light creates bound electron–hole pairs, which either decay or dissociate into free carriers. Free carriers can meet again and form bound pairs.

(a) Derive the coefficient $\gamma_L$ for the capture of electrons by holes.
(b) Derive the reduction of the loss coefficient by re-dissociation.
(c) Show that the quasi-Fermi levels are flat at open circuit.
(d) Derive the open-circuit voltage and its slope against the logarithm of the intensity.
(e) Evaluate the results for a model layer of the annealed P3HT:PCBM kind, with reduction factors from 0.001 to 0.01.

## Premises and conventions

The elementary charge $q$ is positive. The voltage $V$ is positive when the hole contact is positive with respect to the electron contact. Electron energies increase upwards.

1. **Medium.** The blend is a uniform effective medium at temperature $T$, with permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ and constant mobilities $\mu_n,\mu_p$. Electrons occupy the acceptor level $E_c$ and holes the donor level $E_v$. The gap $E_g=E_c-E_v$ is the same at every position.
2. **Encounter.** An approaching electron and hole move by diffusion and by drift in their mutual Coulomb field. The Einstein relation holds for both carriers. They count as a bound pair on first reaching the separation $a$.
3. **Bound pair.** Photons and encounters create the same kind of pair. It decays to the ground state at rate $k_f$ or separates into free carriers at rate $k_d$. Both rates are constant throughout the layer and independent of intensity. Free carriers have no other recombination path.
4. **Light.** Bound pairs are generated uniformly at the rate $G$ per volume, and $G$ is proportional to the intensity.
5. **Statistics.** With effective densities of states $N_c,N_v$, both carriers follow Boltzmann statistics.
6. **Contacts.** The electron contact passes no hole current and the hole contact no electron current. The Fermi level of each contact equals the quasi-Fermi level of the carrier it passes.

## Solution (a): the Langevin coefficient

**Drift alone.** Place the origin at a hole. At distance $r$ its field has the magnitude

$$F(r)=\frac{q}{4\pi\varepsilon r^2}.$$

The electron drifts towards the hole at speed $\mu_nF$. The electron's field at the hole has the same magnitude, so the hole drifts towards the electron at $\mu_pF$. The separation therefore shrinks at the speed $(\mu_n+\mu_p)F$. If the electron density around the hole is $n$, the number of electrons crossing a sphere of radius $r$ inwards per unit time is

$$\Phi=4\pi r^2\,n\,(\mu_n+\mu_p)\frac{q}{4\pi\varepsilon r^2}=\frac{q(\mu_n+\mu_p)}{\varepsilon}\,n .$$

The radius cancels because the area grows as $r^2$ while the field falls as $1/r^2$.

**Diffusion included.** Capture at $r=a$ removes electrons, so their density $\rho(r)$ around the hole need not be uniform. Independent random displacements add in variance, which gives the relative diffusion coefficient

$$D=D_n+D_p=\frac{kT}{q}(\mu_n+\mu_p).$$

Define the Coulomb radius $r_c$ as the separation at which the attraction energy has the magnitude $kT$:

$$r_c=\frac{q^2}{4\pi\varepsilon kT}.$$

The inward drift speed is then $Dr_c/r^2$, and the total inward flow is

$$\Phi=4\pi r^2D\left(\frac{d\rho}{dr}+\frac{r_c}{r^2}\rho\right).$$

In the steady state $\Phi$ is the same at every $r>a$. Multiplication by $e^{-r_c/r}$ turns the bracket into a derivative:

$$\frac{d}{dr}\left(\rho\,e^{-r_c/r}\right)=\frac{\Phi}{4\pi D}\,\frac{e^{-r_c/r}}{r^2}.$$

The function $e^{-r_c/r}/r_c$ has the derivative $e^{-r_c/r}/r^2$. Integration from $a$, where $\rho(a)=0$, to $r$ gives

$$\rho(r)=\frac{\Phi}{4\pi Dr_c}\left(1-e^{r_c/r-r_c/a}\right).$$

Far from the hole $\rho\to n$, hence

$$\Phi=\frac{4\pi Dr_c}{1-e^{-r_c/a}}\,n,\qquad 4\pi Dr_c=\frac{q(\mu_n+\mu_p)}{\varepsilon}.$$

For $a\ll r_c$ the exponential vanishes and the drift result returns. With $p$ holes per volume, the capture rate per volume is $R=\Phi p$:

$$\boxed{R=\gamma_L np,\qquad \gamma_L=\frac{q(\mu_n+\mu_p)}{\varepsilon}}$$

## Solution (b): reduction by re-dissociation

Let $X$ be the density of bound pairs and $G_0$ the rate at which thermal excitation creates them from the ground state. Their steady-state balance is

$$0=G+G_0+\gamma_Lnp-(k_d+k_f)X .$$

A pair dissociates with the probability

$$P=\frac{k_d}{k_d+k_f}.$$

The net generation rate of free carriers is the dissociation rate minus the capture rate. Inserting $X$ from the balance gives

$$U=k_dX-\gamma_Lnp=P(G+G_0)-(1-P)\gamma_Lnp .$$

The thermal term follows from detailed balance. In the dark at equilibrium $np=n_i^2$ and $X=X_0$, and each process is balanced by its own reverse:

$$k_dX_0=\gamma_Ln_i^2,\qquad k_fX_0=G_0 .$$

Division of these two equations, with $k_d/k_f=P/(1-P)$, gives $PG_0=(1-P)\gamma_Ln_i^2$. Therefore

$$\boxed{U=PG-(1-P)\gamma_L\left(np-n_i^2\right)}$$

The coefficient of net loss is $\gamma=(1-P)\gamma_L$, because a fraction $P$ of the captured pairs returns to the free carriers. The reduction factor is

$$\zeta=\frac{\gamma}{\gamma_L}=1-P .$$

The same $P$ multiplies $G$. A small $\zeta$ thus means both slow loss and a high yield of free carriers.

## Solution (c): flat quasi-Fermi levels

Boltzmann statistics give

$$n=N_c\,e^{(E_{Fn}-E_c)/kT},\qquad p=N_v\,e^{(E_v-E_{Fp})/kT}.$$

With $\Delta=E_{Fn}-E_{Fp}$, the product is

$$np=N_cN_v\,e^{-(E_g-\Delta)/kT},\qquad n_i^2=N_cN_v\,e^{-E_g/kT}.$$

Band bending shifts $E_c$ and $E_v$ together and leaves this relation unchanged. Consequently $U$ depends on position through $\Delta$ alone, and it decreases as $\Delta$ increases. Let $\Delta_0$ be the value at which $U=0$.

The current densities and steady-state continuity equations are

$$J_n=\mu_nn\frac{dE_{Fn}}{dx},\quad J_p=\mu_pp\frac{dE_{Fp}}{dx},\quad \frac{dJ_n}{dx}=-qU,\quad \frac{dJ_p}{dx}=qU .$$

The sum $J_n+J_p$ is therefore uniform, and at open circuit it is zero. With $J_p=-J_n$,

$$\frac{d\Delta}{dx}=J_n\left(\frac{1}{\mu_nn}+\frac{1}{\mu_pp}\right).$$

At the hole contact $J_n=0$ by selectivity. At the electron contact $J_p=0$, so $J_n=0$ there too. Integration of $dJ_n/dx=-qU$ across the layer then gives $\int U\,dx=0$. Integration by parts yields

$$\int J_n^2\left(\frac{1}{\mu_nn}+\frac{1}{\mu_pp}\right)dx=\int J_n\frac{d\Delta}{dx}\,dx=q\int U\Delta\,dx=q\int U\,(\Delta-\Delta_0)\,dx .$$

The last step subtracts $\Delta_0\int U\,dx=0$. The left side cannot be negative. The right side cannot be positive, since $U$ is positive for $\Delta<\Delta_0$ and negative for $\Delta>\Delta_0$. Both sides are therefore zero.

It follows that $J_n=J_p=0$ everywhere. Both quasi-Fermi levels are flat, and $\Delta=\Delta_0$ throughout the layer. The contacts take up these two levels, so

$$qV_{oc}=E_{Fn}-E_{Fp}=\Delta_0 .$$

## Solution (d): open-circuit voltage and slope

Setting $U=0$ with $np=n_i^2e^{qV_{oc}/kT}$ gives

$$PG=(1-P)\gamma_Ln_i^2\left(e^{qV_{oc}/kT}-1\right).$$

Define the ratio of the thermal to the optical term,

$$\delta=\frac{(1-P)\gamma_Ln_i^2}{PG}.$$

Then

$$qV_{oc}=kT\ln\left(1+\frac{1}{\delta}\right)=kT\ln\frac{1}{\delta}+kT\ln(1+\delta).$$

For $\delta\ll1$ the last term is dropped. Inserting $n_i^2=N_cN_ve^{-E_g/kT}$ gives the Koster formula:

$$\boxed{qV_{oc}=E_g-kT\ln\left[\frac{(1-P)\gamma_LN_cN_v}{PG}\right]}$$

For the slope, $P$ and $\gamma_L$ are constant and $1/\delta$ is proportional to $G$. Differentiation of the expression before the approximation gives

$$\frac{dV_{oc}}{d\ln G}=\frac{kT}{q}\,\frac{1}{1+\delta}\;\longrightarrow\;\frac{kT}{q}\qquad(\delta\ll1).$$

Since $G$ is proportional to the intensity, $kT/q$ is also the slope against the logarithm of the intensity.

Two comparisons follow from the boxed formula. For reduction factors $\zeta_1<\zeta_2$ at equal $G$, with $P=1-\zeta$,

$$V_{oc}(\zeta_1)-V_{oc}(\zeta_2)=\frac{kT}{q}\ln\frac{\zeta_2(1-\zeta_1)}{\zeta_1(1-\zeta_2)} .$$

If the free-carrier generation $PG$ is instead held fixed and the loss coefficient is raised from $\zeta\gamma_L$ to $\gamma_L$, the voltage falls by $(kT/q)\ln(1/\zeta)$.

## Solution (e): numerical illustration

The model layer is at 300 K, and its prescribed reduction factors are 0.001 and 0.01. The following parameters are assumed:

- relative permittivity $\varepsilon_r$ = 3.5
- mobilities $\mu_n$ = 0.001 cm²/(V s) and $\mu_p$ = 0.0001 cm²/(V s)
- capture separation $a$ = 1.5 nm
- gap $E_g$ = 1.1 eV
- densities of states $N_c$ = 10²⁰ cm⁻³ and $N_v$ = 10²⁰ cm⁻³
- pair generation rate $G$ = 5 × 10²¹ cm⁻³ s⁻¹

**Capture.** The Coulomb radius is 15.9 nm, and $e^{-r_c/a}$ = 2.47 × 10⁻⁵. This justifies dropping the exponential in (a). The Langevin coefficient is $\gamma_L$ = 5.69 × 10⁻¹⁰ cm³/s.

**Voltage.** The Koster formula with $P=1-\zeta$ gives:

| Reduction factor $\zeta$ | $P$ | $\gamma$ (cm³/s) | $V_{oc}$ (V) |
|---|---|---|---|
| 0.01 | 0.990 | 5.69 × 10⁻¹² | 0.680 |
| 0.001 | 0.999 | 5.69 × 10⁻¹³ | 0.739 |

Going from the larger to the smaller reduction factor raises the voltage by 0.0598 V.

**Checks of the premises.** The larger of the two values of $\delta$ is 3.81 × 10⁻¹², so the condition $\delta\ll1$ is met. At a plane where $n=p$, the density is $\sqrt{PG/\gamma}$. Its larger value, for $\zeta$ = 0.001, is 9.37 × 10¹⁶ cm⁻³. This is a fraction 9.37 × 10⁻⁴ of $N_c$, consistent with Boltzmann statistics there.

**Slope.** The voltage rises by $kT/q$ = 0.0259 V per unit of $\ln G$, or by 0.0595 V for each tenfold increase in intensity.

**Benefit of re-dissociation.** At fixed $PG$, raising the loss coefficient to the full $\gamma_L$ would lower the voltage by 0.119 V for $\zeta$ = 0.01 and by 0.179 V for $\zeta$ = 0.001.

**Final result.** For the assumed parameters, the model's open-circuit voltage lies between 0.680 V and 0.739 V over the prescribed range of reduction factors.